# Island separation in irreversible two-dimensional growth

## Problem

Atoms are deposited on a flat square lattice of spacing $a=0.3$ nm at a rate $F=0.01$ monolayer per second. They diffuse with coefficient $D=9.0\times10^{-13}\ \mathrm{m^2\,s^{-1}}$ and do not desorb. Two adatoms that meet form an immobile island that never breaks up, and an atom that reaches an island stays there. Deposition stops at a coverage $\theta=0.05$ monolayer, before islands merge appreciably.

(a) How does the mean island separation depend on the ratio of diffusion to deposition, and what length does this ratio alone suggest?

(b) What coefficient multiplies that length if islands capture atoms as though they stayed one site in size? What is it if they grow as compact discs?

(c) How far can the estimate be trusted?

## Solution

### The dimensionless ratio

Let $\hat D=D/a^2$, so that lengths are counted in lattice spacings. Here

$$
\hat D=\frac{9.0\times10^{-13}}{(0.3\times10^{-9})^2}\ \mathrm{s^{-1}}=10^7\ \mathrm{s^{-1}} .
$$

The flux of atoms per area is $J=F/a^2$. The dimensionless ratio is therefore

$$
R=\frac{\hat D}{F}=\frac{D}{Ja^4}=\frac{10^7}{10^{-2}}=10^9 .
$$

The convention matters. On a square lattice with total hop rate $h$, the mean square displacement is $ha^2t$. Diffusion in two dimensions gives $4Dt$, so $h=4\hat D$. The ratio $h/F$ is four times $R$.

### Rate equations

Let $n$ and $N$ be the numbers of adatoms and islands per lattice site. The mean separation is defined as the side of the square area available per island,

$$
\frac{L}{a}=N^{-1/2}.
$$

In a mean-field description, islands remove adatoms at the rate $\sigma\hat D nN$ per site. This defines the dimensionless capture number $\sigma$, averaged over islands. Atoms that land directly on an island are included in this loss.

For nucleation, consider one adatom as a target for the others. Both partners move, so their relative diffusion coefficient is $2\hat D$. If $\sigma_1$ is the capture number of a one-atom target, each adatom meets others at the rate $2\sigma_1\hat Dn$. Multiplying by $n$ counts every pair twice, so the number of meetings per site and time is

$$
\tfrac12\,n\,(2\sigma_1\hat Dn)=\sigma_1\hat Dn^2 .
$$

Each meeting creates one island and removes two adatoms:

$$
\frac{dn}{dt}=F-2\sigma_1\hat Dn^2-\sigma\hat DnN,\qquad
\frac{dN}{dt}=\sigma_1\hat Dn^2 .
$$

Since $\theta=Ft$, division by $F$ gives

$$
\frac{dn}{d\theta}=1-2\sigma_1Rn^2-\sigma RnN,\qquad
\frac{dN}{d\theta}=\sigma_1Rn^2 .
$$

### The one-sixth power

At first there are few islands and $n\simeq\theta$. The nucleation loss becomes comparable with the supply when $R\theta^2\sim1$, if capture numbers are taken to be of order one. Integrating the second equation with $n\simeq\theta$ gives $N\sim R\theta^3$, so the island loss $RnN\sim R^2\theta^4$ becomes important at the same coverage. The transient thus ends near $\theta\sim R^{-1/2}\simeq3\times10^{-5}$, far below the final coverage.

Afterwards, islands take up nearly all the deposited atoms. Both $dn/d\theta$ and the nucleation loss are then small compared with 1, and the first equation reduces to

$$
1\simeq\sigma RnN\quad\Longrightarrow\quad n\simeq\frac{1}{\sigma RN}.
$$

Substitution into the nucleation equation gives

$$
\frac{dN}{d\theta}
=\sigma_1R\left(\frac{1}{\sigma RN}\right)^2
=\frac{\sigma_1}{R\sigma^2N^2}.
$$

Multiply by $3N^2$, recognise $3N^2\,dN=d(N^3)$, and integrate. The short transient is neglected by starting from $N=0$ at zero coverage:

$$
N^3=\frac3R\int_0^\theta\frac{\sigma_1}{\sigma^2}\,d\theta' .
$$

Since $L/a=N^{-1/2}=(N^3)^{-1/6}$,

$$
\boxed{\frac La=C\,R^{1/6},\qquad
C=\left[3\int_0^\theta\frac{\sigma_1}{\sigma^2}\,d\theta'\right]^{-1/6}} .
$$

The sixth root has two sources. Nucleation needs two adatoms, each with a density inversely proportional to $N$, which leads to $N^3\propto R^{-1}$. The separation then varies as the inverse square root of $N$.

For $R=10^9$, the ratio alone suggests

$$
R^{1/6}=10^{3/2}=31.6\ \text{lattice spacings}=9.5\ \mathrm{nm}.
$$

This is the length with $C=1$. Had the hop rate been used in the ratio, the bare length would be larger by $4^{1/6}=1.26$, and the coefficient smaller by the same factor. The physical separation would not change. A bare length is therefore a statement of scale, and a numerical separation requires $C$.

### Capture by one island

To estimate $\sigma$, assign each island a circular cell of area $1/N$ in lattice units. Its radius is $b=(\pi N)^{-1/2}$. Adatoms disappear at the capture radius $R_c$, and by symmetry no net current crosses the outer boundary. Between these radii the steady local density obeys

$$
\hat D\,\frac1r\frac{d}{dr}\left(r\frac{dn}{dr}\right)+F=0,\qquad
n(R_c)=0,\quad n'(b)=0 .
$$

One integration gives $r n'=-Fr^2/(2\hat D)+A$. The outer condition fixes $A=Fb^2/(2\hat D)$. Dividing by $r$ and integrating from $R_c$ gives

$$
n(r)=\frac{F}{2\hat D}\left[b^2\ln\frac r{R_c}-\frac{r^2-R_c^2}{2}\right].
$$

The rate equations use the average $\bar n$ over the whole cell, with zero adatom density inside $R_c$:

$$
\bar n=\frac{2}{b^2}\int_{R_c}^{b}n(r)\,r\,dr .
$$

The two integrals needed are

$$
\int_{R_c}^{b}r\ln\frac r{R_c}\,dr
=\frac{b^2}{2}\ln\frac b{R_c}-\frac{b^2-R_c^2}{4},
$$

$$
\int_{R_c}^{b}\frac{r(r^2-R_c^2)}2\,dr
=\frac{(b^2-R_c^2)^2}{8}.
$$

Define $x=R_c^2/b^2=\pi NR_c^2$, the fraction of the cell inside the capture radius. Then $\ln(b/R_c)=\tfrac12\ln(1/x)$, and

$$
\begin{aligned}
\bar n&=\frac{Fb^2}{\hat D}\left[\frac14\ln\frac1x-\frac{1-x}{4}-\frac{(1-x)^2}{8}\right]\\
&=\frac{Fb^2}{2\hat D}\left[\frac12\ln\frac1x-\frac34+x-\frac{x^2}{4}\right].
\end{aligned}
$$

The balance $F=\sigma\hat D\bar nN$ defines $\sigma$. With $N=1/(\pi b^2)$,

$$
\sigma=\frac{F}{\hat D\bar nN}
=\frac{2\pi}{\frac12\ln(1/x)-\frac34+x-\frac{x^2}{4}} .
$$

An island of $s$ atoms covers $s$ unit areas, so a disc has radius $\sqrt{s/\pi}$. An adatom attaches when its centre is about half a spacing outside this edge. We therefore take

$$
R_c=\frac12+\sqrt{\frac s\pi}.
$$

This formula was tested against the diffusion equation solved on a periodic lattice of $60\times60$ sites with one island. For one atom it gives $\sigma=2.32$, against 2.22 on the lattice; for 37 atoms it gives 4.44, against 4.38. The errors relative to the lattice values are about 4% and 1%. One island in a periodic cell represents a regular array, so this test does not cover irregularly placed islands, which can screen one another and have a lower average capture number.

The same expression with $s=1$ serves for $\sigma_1$. This is a rougher step, because an adatom pair does not sit at the centre of an island's cell. The justification is logarithmic: the target has the size of one atom, and the region from which it draws adatoms is limited by neighbouring islands at distances of order $b$. If $\sigma_1$ were twice as large with $\sigma$ unchanged, $N^3$ would double and $L$ would be multiplied by $2^{-1/6}=0.89$.

### First case: point islands

Suppose that an island keeps the capture radius of one atom however many atoms it collects. Then $\sigma=\sigma_1$, and the integrand in $C$ is $1/\sigma$. Because $\sigma$ varies slowly with $N$, it may first be treated as constant:

$$
N^3\simeq\frac{3\theta}{\sigma R},\qquad
C\simeq\left(\frac{\sigma}{3\theta}\right)^{1/6}.
$$

Solving the first relation together with the capture formula gives $\sigma=2.48$. Hence

$$
C\simeq\left(\frac{2.48}{0.15}\right)^{1/6}\simeq1.60,\qquad
\frac La\simeq1.60\times31.6\simeq50 .
$$

Keeping the change of $\sigma$ during deposition gives $C=1.58$ and $L=50.0a=15.0$ nm. The constant-$\sigma$ value is 50.5 spacings. It is slightly larger because $\sigma$ was smaller when there were fewer islands, so the constant value underestimates the early contribution to $\int d\theta'/\sigma$.

The neglected terms can now be checked. The final adatom density is $n=1.0\times10^{-6}$, and the ratio of nucleation loss to island capture is

$$
\frac{2\sigma_1n}{\sigma N}
=\frac{2(1.0\times10^{-6})}{4.0\times10^{-4}}
\simeq5\times10^{-3}.
$$

For constant $\sigma$, $N\propto\theta^{1/3}$ and $n\propto\theta^{-1/3}$. Thus $|dn/d\theta|=n/(3\theta)\simeq7\times10^{-6}$, which is also much smaller than 1.

The mean time an adatom remains free is $n/F\simeq1.0\times10^{-4}$ s. In this time, free diffusion would give a root-mean-square displacement of

$$
\sqrt{4\hat D\,n/F}\simeq\sqrt{4\times10^7\times10^{-4}}\simeq63
$$

lattice spacings, comparable with the island separation. There are only $n/N\simeq2.5\times10^{-3}$ adatoms per island at a given moment. Nucleation is thus a rare event in which a second atom arrives before the first has been captured.

### Second case: compact islands

Now let each island grow as a disc. Almost all deposited atoms are in islands, so the mean size is $s\simeq\theta/N$, with a lower limit of one atom at the very start. The capture number increases during growth, and the equation for $dN/d\theta$ must be integrated with $\sigma(N,\theta)$. The result is

$$
N=2.34\times10^{-4},\qquad C=2.07,\qquad
L=65a=19.6\ \mathrm{nm}.
$$

The final mean size is $0.05/(2.34\times10^{-4})\simeq214$ atoms. It gives

$$
R_c\simeq0.5+\sqrt{214/\pi}\simeq8.75,\qquad
x\simeq\pi(2.34\times10^{-4})(8.75)^2\simeq0.056 .
$$

The denominator of the capture formula is about $1.44-0.75+0.06=0.75$, and the unrounded values give $\sigma=8.4$. The one-atom capture number is $\sigma_1=2.2$.

The larger separation follows from the rate equations. Stronger capture lowers $n\simeq1/(\sigma RN)$. Since nucleation varies as $n^2$, fewer new islands form.

Inserting the final capture numbers as constants would be a poor shortcut:

$$
C_{\rm final}=\left[\frac{(8.4)^2}{3(2.2)(0.05)}\right]^{1/6}\simeq2.4,
$$

or about 77 spacings. That procedure applies the strong capture of large islands to the early stage, when the islands were small and nucleation was faster.

For the same reason, the separation depends weakly on the stopping coverage. The estimate is 70, 65 and 63 spacings at $\theta=0.02$, 0.05 and 0.10. With constant capture numbers, a fivefold increase in coverage would multiply $L$ by $5^{-1/6}=0.76$. Here the factor is about 0.90, because growing islands increasingly suppress nucleation.

### Comparison of cases

The estimate was tested against simulations that follow individual deposited atoms and their random hops without using capture numbers. In the point model, captured atoms do not enlarge the island. In the compact model, each captured atom is placed at the next position of a growing disc. The separation is obtained from the number of islands formed, without subtracting mergers.

All entries are for $\theta=0.05$, with separations in lattice spacings.

| $R$ | Islands | $L/a$, estimate | $L/a$, simulation | Islands counted |
|---|---|---:|---:|---:|
| $10^7$ | point | 24 | 24 | 106 |
| $10^7$ | compact | 30 | 30 | 67 |
| $10^9$ | point | 50 | not run | – |
| $10^9$ | compact | 65 | 62 | 25 |

The simulated compact separation at $R=10^9$ is about 5% below the estimate, relative to the estimate. With 25 islands, this difference has little significance. If their number fluctuated as a Poisson variable, its relative uncertainty would be $1/\sqrt{25}=20\%$, and that of $L\propto N^{-1/2}$ would be 10%. The agreement supports the size of the coefficient, but not an accuracy of a few per cent.

At $R=10^7$, compact islands are farther apart than point islands in the simulations as well as in the estimate. The ratio $R$ is the same in both cases, so the difference comes from the capture model.

Between $R=10^7$ and $10^9$, the power $R^{1/6}$ by itself increases $L$ by $100^{1/6}=2.15$. The compact simulations give 2.08, which is compatible with this factor at their statistical precision. They do not resolve the slow variation of $C$.

In the estimate, that variation has a definite origin. For point islands, a larger $R$ lowers $N$ and hence $\sigma$. Since $C$ varies approximately as $\sigma^{1/6}$, $L$ grows by slightly less than the bare power: $50.0/24.4\simeq2.05$. For compact islands there are two opposing effects. A smaller $\sigma_1$ raises $C$, while the half-spacing margin in $R_c$ occupies a smaller fraction of the cell, which lowers $\sigma$ and hence $C$. In the calculated case the first effect is slightly stronger, and the growth is $65.4/29.7\simeq2.20$. This excess over the bare power is a property of the cell model; the simulated growth of about 2.1 does not confirm it.

### Range of validity

The quasi-steady approximation is a minor source of error here. Integrating both rate equations with the same capture formula changes $L$ by less than 1%, to 50.2 spacings for point islands and 66.0 for compact ones. Both values increase because the quasi-steady form omits the adatoms used up by nucleation itself, and so overestimates $n$ for a given $N$. For point islands the relative excess is about $2n/N$, which is $5\times10^{-3}$ at the end and varies approximately as $\theta^{-2/3}$. Its average over the deposition is three times the final value, or about 1.5%. Since nucleation varies as $n^2$, $N^3$ is overestimated by about 3% and $L$ is underestimated by about 0.5%, in agreement with the integration.

The capture model is less certain. It gives every island an equal circular cell and replaces the average of $n^2$ by the square of the average density. Real cells differ in area, and nucleation is favoured where the local adatom density is high. The sixth root reduces the effect of these approximations on $L$, but it does not remove them.

Irreversibility is also a condition on time scales. An average point island receives atoms at the rate $F/N=0.01/(4.0\times10^{-4})\simeq25\ \mathrm{s^{-1}}$. In the compact case the average rate is about $43\ \mathrm{s^{-1}}$, but a new pair captures less strongly than an average island. Scaling by $\sigma_1/\sigma$ gives about $11\ \mathrm{s^{-1}}$. A pair that survives for much longer than roughly 0.1 s can therefore be treated as permanent throughout the deposition. This is the value at the end. The waiting time $1/(\sigma_1\hat Dn)$ is shorter earlier, about 0.02 s when half of the compact islands have formed. If a pair usually breaks up before a third atom arrives, the nucleation term $\sigma_1\hat Dn^2$ no longer counts stable islands, and the derivation of the one-sixth power fails.

Desorption can be neglected if an adatom would remain on the surface much longer than its free time before capture. In the point case this time is about $10^{-4}$ s at the end of deposition, but it is longer while islands are few: about $5\times10^{-4}$ s at $\theta=10^{-3}$, when roughly a quarter of the final number of islands has formed. The derivation also assumes isotropic diffusion, immobile islands and no preferred nucleation at steps or defects. Compact discs further require fast diffusion along island edges; without it, irreversible attachment gives ramified islands, whose capture numbers differ from both cases treated here. At higher coverage, merging reduces the number of separate islands, an effect absent from these equations.

For the stated parameters, the bare length of about 32 lattice spacings gives the correct order of magnitude. The coefficient $C$, which contains both the coverage and the capture numbers, raises the estimated separation to about 50 spacings for point islands and 65 for compact islands. The numerical output gives the underlying densities and capture numbers.

## Numbers as computed

```
lattice spacing a = 0.30 nm
deposition rate F = 0.010 monolayer/s
diffusion coefficient = 1.00e+07 a^2/s
diffusion coefficient D = 9.000e-13 m^2/s
deposition flux J = 1.111e+17 m^-2 s^-1
ratio D/(J a^4) = 1.000e+09 (dimensionless)
coverage theta = 0.050 monolayer
bare scale R^(1/6) = 31.62 lattice spacings
bare scale = 9.49 nm
capture number, 1 atom(s), 60x60 cell: lattice 2.220, formula 2.318
capture number, 37 atom(s), 60x60 cell: lattice 4.383, formula 4.436
point: final sigma = 2.485, sigma1 = 2.485
point: island density N = 4.002e-04 per site
point: island density = 4.447e+15 m^-2
point: adatom density n = 1.005e-06 per site
point: nucleation/capture loss = 5.02e-03
point: mean atoms collected per island = 124.9
point: coefficient C = 1.581
point: separation L = 49.99 lattice spacings = 15.00 nm
point: L from full rate equations = 50.22 spacings
compact: final sigma = 8.439, sigma1 = 2.246
compact: island density N = 2.337e-04 per site
compact: island density = 2.596e+15 m^-2
compact: adatom density n = 5.071e-07 per site
compact: nucleation/capture loss = 1.16e-03
compact: mean atoms collected per island = 214.0
compact: coefficient C = 2.069
compact: separation L = 65.42 lattice spacings = 19.63 nm
compact: L from full rate equations = 66.03 spacings
point: closed-form sigma = 2.476
point: closed-form L = 50.46 lattice spacings
compact: L at coverage 0.02 = 70.03 lattice spacings
compact: L at coverage 0.05 = 65.42 lattice spacings
compact: L at coverage 0.10 = 63.16 lattice spacings
L factor if sigma1 is doubled = 0.891
bare-scale factor if hop rate replaces D = 1.260
R = 1e+07, point: simulated L = 23.79, theory 24.43 spacings (106 islands)
R = 1e+07, compact: simulated L = 29.93, theory 29.71 spacings (67 islands)
R = 1e+09, compact: simulated L = 62.23, theory 65.42 spacings (25 islands)
R = 1e+09, compact: simulated C = 1.968
simulated growth of L from R = 1e+07 to 1e+09: 2.079
growth from the one-sixth power alone = 2.154
```
